# Cholesky and Minimax Factorization of MP2 Energy Denominators: a program that tests the result

```python
# Result under test: for D[p,q] = 1/(x[p] + x[q]), x > 0, Cholesky vectors are
#   L[p,n] = sqrt(2 k_n)/(x[p]+k_n) * prod_{J<n} (x[p]-k_J)/(x[p]+k_J)
# up to a sign, where k_n is the value of x at pivot n. The residual has a
# closed product form. Ranks are compared with minimax exponential sums
#   1/y ~ sum_k w_k exp(-alpha_k y),  1 <= y <= R = max(x)/min(x).
# x holds virtual-minus-occupied orbital energies in hartree.
import numpy as np
import sympy as sp
from scipy.optimize import least_squares, linprog
from scipy.special import roots_jacobi, gamma
from pyscf import gto, scf, mp

scf.hf.MUTE_CHKFILE = True
np.seterr(over="ignore", invalid="ignore", divide="ignore")
MAX_TERMS = 7


def residual_diagonal(x, pivots):
    r = 1 / (2 * x)
    for j in pivots:
        r = r * ((x - x[j]) / (x + x[j])) ** 2
    return r


def closed_pivots(x, count):
    pivots = []
    for _ in range(count):
        pivots.append(int(np.argmax(residual_diagonal(x, pivots))))
    return pivots


def closed_vectors(x, pivots):
    vectors, product = [], np.ones_like(x)
    for j in pivots:
        v = np.sqrt(2 * x[j]) / (x + x[j]) * product
        vectors.append(v * np.sign(v[j]))
        product = product * (x - x[j]) / (x + x[j])
    return np.array(vectors).T


def eliminate(matrix, count):
    """Ordinary pivoted Cholesky by explicit subtraction."""
    rest, vectors, pivots = matrix.copy(), [], []
    for _ in range(count):
        j = int(np.argmax(np.diag(rest)))
        v = rest[:, j] / np.sqrt(rest[j, j])
        rest = rest - np.outer(v, v)
        vectors.append(v)
        pivots.append(j)
    return np.array(vectors).T, pivots


def log_grid(ratio, points):
    angle = np.linspace(0, np.pi, points)
    return np.exp(np.log(ratio) * (1 - np.cos(angle)) / 2)


def sum_error(theta, y):
    alpha, w = np.exp(theta).reshape(2, -1)
    return np.exp(-np.outer(y, alpha)) @ w - 1 / y


def sum_jacobian(theta, y):
    alpha, w = np.exp(theta).reshape(2, -1)
    terms = np.exp(-np.outer(y, alpha)) * w
    return np.hstack([-terms * np.outer(y, alpha), terms])


def sign_changes(e):
    return np.flatnonzero(np.sign(e[1:]) != np.sign(e[:-1])) + 1


def alternant(theta, y):
    """Largest error, with its place, in each interval of constant sign."""
    e = sum_error(theta, y)
    pieces = np.split(np.arange(len(y)), sign_changes(e))
    places = np.array([p[np.argmax(np.abs(e[p]))] for p in pieces])
    heights = np.abs(e[places])
    return places, e[places], np.log(heights.max() / heights.min())


def move_nodes(theta, old, new):
    """Follow the interpolating sum while its 2k nodes move from old to new."""
    done, step = 0.0, 0.1
    while done < 1:
        s = min(1.0, done + step)
        nodes = old ** (1 - s) * new ** s
        trial, converged = theta.copy(), False
        for _ in range(12):
            miss = sum_error(trial, nodes)
            if np.abs(miss).max() < 1e-14:
                converged = True
                break
            change = np.linalg.solve(sum_jacobian(trial, nodes), -miss)
            if not np.abs(change).max() < 1:
                break
            trial = trial + change
        if converged:
            theta, done, step = trial, s, 1.5 * step
        else:
            step /= 2
            assert step > 1e-7, "interpolation path lost"
    return theta


def minimax(k, ratio, previous_zeros):
    # Gauss-Jacobi sum that interpolates 1/y at 2k equidistant points.
    h = (ratio - 1) / (2 * k - 0.4)
    y0 = 1 + 0.1 * h
    beta = y0 / h - 1
    t, v = roots_jacobi(k, 0, beta)
    alpha = -np.log((1 + t) / 2) / h
    w = v * 2 ** (-beta - 1) / h * np.exp(alpha * y0)
    start = np.log(np.concatenate([alpha, w]))
    equidistant = y0 + h * np.arange(2 * k)
    # Better nodes: the pattern of error zeros of the sum one term shorter.
    part = (np.arange(2 * k) + 0.5) / (2 * k)
    angle = np.pi * part
    if previous_zeros is not None:
        count = len(previous_zeros)
        old_part = (np.arange(count) + 0.5) / count
        old_angle = np.arccos(1 - 2 * np.log(previous_zeros) / np.log(ratio))
        angle = np.interp(part, np.concatenate([[0], old_part, [1]]),
                          np.concatenate([[0], old_angle, [np.pi]]))
    nodes = np.exp(np.log(ratio) * (1 - np.cos(angle)) / 2)
    start = move_nodes(start, equidistant, nodes)
    # A least-squares refinement is used only if its error is more even.
    sample, y = log_grid(ratio, 301), log_grid(ratio, 4001)
    fit = least_squares(sum_error, start, jac=sum_jacobian, args=(sample,),
                        method="lm", ftol=1e-15, xtol=1e-15, gtol=1e-15,
                        max_nfev=400)
    usable = [c for c in (start, fit.x)
              if len(alternant(c, y)[0]) == 2 * k + 1]
    assert usable, (k, ratio)
    theta = min(usable, key=lambda c: alternant(c, y)[2])
    places, e, spread = alternant(theta, y)
    for _ in range(200):
        if spread < 1e-6:
            break
        fraction, accepted = 1.0, False
        while fraction > 1e-4 and not accepted:
            size = np.abs(e) / np.abs(e).max()
            target = np.sign(e) * size ** (1 - fraction)
            system = np.column_stack([sum_jacobian(theta, y[places]), -target])
            trial = theta + np.linalg.solve(system, -e)[:-1]
            new = alternant(trial, y)
            if (len(new[0]) == 2 * k + 1
                    and new[2] < (1 - 0.2 * fraction) * spread):
                theta, accepted = trial, True
                places, e, spread = new
            fraction /= 2
        if not accepted:
            break
    assert spread < 1e-5, (k, ratio, spread)
    assert np.all(np.sign(e[1:]) == -np.sign(e[:-1]))
    zeros = y[sign_changes(sum_error(theta, y))]
    return np.exp(theta[:k]), np.exp(theta[k:]), np.abs(e).max(), zeros


# Exact rational test of the residual, including a repeated value of x.
xr = [sp.Rational(1), sp.Rational(3, 2), sp.Integer(2), sp.Integer(5),
      sp.Integer(2)]
exact = sp.Matrix(5, 5, lambda p, q: 1 / (xr[p] + xr[q]))


def schur(pivots):
    block = exact.extract(pivots, pivots)
    cols = exact.extract(list(range(5)), pivots)
    return exact - cols * block.inv() * cols.T


product_form = sp.Matrix(5, 5, lambda p, q: 1 / (xr[p] + xr[q]) * sp.prod(
    [(xr[p] - xr[j]) * (xr[q] - xr[j]) / ((xr[p] + xr[j]) * (xr[q] + xr[j]))
     for j in (0, 2, 3)]))
assert schur([0, 2, 3]) == product_form
assert schur([0, 1, 2, 3]) == sp.zeros(5, 5)

# Small example that can be followed by hand.
x3 = np.array([1.0, 2.0, 5.0])
D3 = 1 / (x3[:, None] + x3)
L3, piv3 = eliminate(D3, 3)
assert np.allclose(L3, closed_vectors(x3, piv3), atol=1e-12)
assert np.allclose(L3 @ L3.T, D3, atol=1e-13)
print("Small set x = 1, 2, 5 (hartree); pivot values:", x3[piv3])
for value, row in zip(x3, L3):
    print(f"  x={value:.0f}: L =", " ".join(f"{c:.6f}" for c in row),
          "hartree^-1/2")

# Water: orbital energies and integrals.
bond, angle = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {bond}; H 1 {bond} 2 {angle}", basis="cc-pvdz",
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
nocc = mol.nelectron // 2
eps, C = mf.mo_energy, mf.mo_coeff
x_sets = {}
for label, core in (("frozen core", 1), ("all electrons", 0)):
    x_sets[label] = (eps[None, nocc:] - eps[core:nocc, None]).ravel()
Co, Cv = C[:, 1:nocc], C[:, nocc:]
V4 = np.einsum("pqrs,pi,qa,rj,sb->iajb", mol.intor("int2e"), Co, Cv, Co, Cv,
               optimize=True)
N = Co.shape[1] * Cv.shape[1]
V = V4.reshape(N, N)
K = V4.transpose(0, 3, 2, 1).reshape(N, N)
weight = V * (2 * V - K)
x = x_sets["frozen core"]
D = 1 / (x[:, None] + x)
e_mp2, e_os = -np.sum(weight * D), -np.sum(V * V * D)
reference = mp.MP2(mf, frozen=1)
reference.kernel()
assert abs(e_mp2 - reference.e_corr) < 1e-7
print(f"Water RHF/cc-pVDZ: OH {bond} angstrom, angle {angle} degrees")
print(f"RHF energy {mf.e_tot:.6f} hartree")
print(f"Frozen-core MP2 correlation energy {e_mp2:.8f} hartree")
print(f"Opposite-spin part {e_os:.8f} hartree")
print(f"Sum of squared integrals {np.sum(V * V):.6f} hartree^2")

tolerances = (1e-2, 1e-3, 1e-4, 1e-5)
for label, x in x_sets.items():
    D = 1 / (x[:, None] + x)
    low, ratio = x.min(), x.max() / x.min()
    pivots = closed_pivots(x, 12)
    L, numeric_pivots = eliminate(D, MAX_TERMS)
    assert numeric_pivots == pivots[:MAX_TERMS]
    assert pivots[0] == int(np.argmin(x))
    assert np.abs(L - closed_vectors(x, numeric_pivots)).max() < 1e-9
    cholesky = [residual_diagonal(x, pivots[:n]).max() for n in range(1, 13)]
    print(f"{label}: N={len(x)}, x from {low:.5f} to {x.max():.5f} hartree,",
          f"R={ratio:.4f}")
    print("  pivot values (hartree):",
          " ".join(f"{x[j]:.4f}" for j in pivots[:MAX_TERMS]))
    print("  n; max error Cholesky, minimax, lower bound (1/hartree)"
          + ("; MP2 error Cholesky, minimax (hartree)"
             if label == "frozen core" else ""))
    quadrature, bounds, old_os, zeros = [], [], 0.0, None
    for n in range(1, MAX_TERMS + 1):
        approx_c = L[:, :n] @ L[:, :n].T
        error_c = np.abs(D - approx_c).max()
        assert abs(error_c - cholesky[n - 1]) < 1e-12 + 1e-6 * error_c
        alpha, w, delta, zeros = minimax(n, ratio, zeros)
        factors = np.exp(-np.outer(x, alpha) / (2 * low))
        approx_m = (factors * w) @ factors.T / (2 * low)
        error_m = np.abs(D - approx_m).max()
        assert abs(error_m / (delta / (2 * low)) - 1) < 1e-3
        quadrature.append(error_m)
        # A rank-n error cannot be below the scaled next eigenvalue.
        bound = max(np.linalg.eigvalsh(D[np.ix_(pivots[:m], pivots[:m])])
                    [::-1][n] / m for m in range(n + 1, 13))
        bounds.append(bound)
        assert min(error_c, error_m) >= bound * (1 - 1e-6)
        row = f"  {n}; {error_c:.3e} {error_m:.3e} {bound:.3e}"
        if label == "frozen core":
            os_c, os_m = -np.sum(V * V * approx_c), -np.sum(V * V * approx_m)
            assert e_os - 1e-12 <= os_c <= old_os + 1e-12
            old_os = os_c
            for value, error in ((os_c, error_c), (os_m, error_m)):
                assert abs(value - e_os) <= error * np.sum(V * V) + 1e-12
            diff_c = -np.sum(weight * approx_c) - e_mp2
            diff_m = -np.sum(weight * approx_m) - e_mp2
            row += f"; {diff_c:+.2e} {diff_m:+.2e}"
            if n == 3:
                saved = (alpha, w, delta, ratio)
        print(row)
    for tol in tolerances:
        ranks = [next(i + 1 for i, e in enumerate(errors) if e <= tol)
                 for errors in (cholesky, quadrature, bounds)]
        print(f"  tolerance {tol:.0e}/hartree: rank Cholesky {ranks[0]},",
              f"minimax {ranks[1]}, lower bound {ranks[2]}")

# Independent optimality test: best weights by linear programming.
alpha, w, delta, ratio = saved
y = log_grid(ratio, 1001)


def best_for_exponents(exponents):
    phi, one = np.exp(-np.outer(y, exponents)), np.ones((len(y), 1))
    answer = linprog([0, 0, 0, 1],
                     A_ub=np.vstack([np.hstack([phi, -one]),
                                     np.hstack([-phi, -one])]),
                     b_ub=np.concatenate([1 / y, -1 / y]),
                     bounds=[(None, None)] * 4, method="highs")
    assert answer.success
    return answer.fun


assert abs(best_for_exponents(alpha) / delta - 1) < 2e-3
for k in range(3):
    for factor in (0.95, 1.05):
        changed = alpha.copy()
        changed[k] *= factor
        assert best_for_exponents(changed) > delta
print("Three-term minimax, frozen core, scaled variable y (dimensionless):")
print("  alpha:", " ".join(f"{a:.6f}" for a in alpha))
print("  w:", " ".join(f"{a:.6f}" for a in w), f" delta: {delta:.4e}")

# Logarithmic lattice: pivot product and trapezoidal exponential sum.
h = 1.5
lattice = h * np.arange(-60, 61)
for part in (0.3, 0.5):
    direct = np.prod(np.tanh((part * h - lattice) / 2) ** 2)
    formula = 4 * np.sin(np.pi * part) ** 2 * np.exp(-np.pi ** 2 / h)
    assert abs(direct / formula - 1) < 1e-4
y = np.exp(np.linspace(0, h, 1001))
u = h * np.arange(-40, 11)
trapezoid = h * np.exp(-np.outer(y, np.exp(u))) @ np.exp(u)
trap_error = np.abs(y * trapezoid - 1).max()
trap_formula = 2 * abs(gamma(1 + 2j * np.pi / h))
assert abs(trap_error / trap_formula - 1) < 0.01
print(f"Log spacing {h}: midpoint pivot product {direct:.5e},",
      f"formula {formula:.5e}")
print(f"  trapezoid relative error {trap_error:.5e},",
      f"Gamma formula {trap_formula:.5e}")

# Relative error per vector on a very wide range, with greedy pivots.
wide_ratio = 1e12
xw = np.exp(np.linspace(0, np.log(wide_ratio), 6001))
relative, history = np.ones_like(xw), []
for _ in range(120):
    j = int(np.argmax(relative))
    relative = relative * ((xw - xw[j]) / (xw + xw[j])) ** 2
    history.append(relative.max())
rate = np.log(history[39] / history[119]) / 80
rate_formula = np.pi ** 2 / np.log(wide_ratio)
assert abs(rate / rate_formula - 1) < 0.2
print(f"Wide range R={wide_ratio:.0e}: log error drop per vector {rate:.4f},",
      f"pi^2/ln R {rate_formula:.4f}")
print("finished without a failed check")
```

Printed output:

```
Small set x = 1, 2, 5 (hartree); pivot values: [1. 5. 2.]
  x=1: L = 0.707107 0.000000 0.000000 hartree^-1/2
  x=2: L = 0.471405 0.150585 0.071429 hartree^-1/2
  x=5: L = 0.235702 0.210819 0.000000 hartree^-1/2
Water RHF/cc-pVDZ: OH 0.96 angstrom, angle 104.5 degrees
RHF energy -76.026654 hartree
Frozen-core MP2 correlation energy -0.20182182 hartree
Opposite-spin part -0.15107967 hartree
Sum of squared integrals 0.698628 hartree^2
frozen core: N=76, x from 0.67806 to 5.47976 hartree, R=8.0816
  pivot values (hartree): 0.6781 2.8109 5.4798 1.2803 0.8829 4.0731 1.8615
  n; max error Cholesky, minimax, lower bound (1/hartree); MP2 error Cholesky, minimax (hartree)
  1; 6.647e-02 6.287e-02 3.254e-02; +5.10e-02 -3.28e-03
  2; 5.749e-03 5.133e-03 2.076e-03; +1.03e-03 -2.95e-04
  3; 1.995e-03 3.551e-04 1.347e-04; +2.78e-04 -3.90e-05
  4; 4.680e-05 2.351e-05 7.016e-06; +3.09e-06 +3.03e-06
  5; 5.153e-06 1.517e-06 3.916e-07; +7.32e-07 -5.45e-08
  6; 3.536e-07 9.617e-08 2.109e-08; +6.57e-08 +5.93e-09
  7; 1.272e-08 6.025e-09 1.163e-09; +1.99e-10 -4.80e-10
  tolerance 1e-02/hartree: rank Cholesky 2, minimax 2, lower bound 2
  tolerance 1e-03/hartree: rank Cholesky 4, minimax 3, lower bound 3
  tolerance 1e-04/hartree: rank Cholesky 4, minimax 4, lower bound 4
  tolerance 1e-05/hartree: rank Cholesky 5, minimax 5, lower bound 4
all electrons: N=95, x from 0.67806 to 24.69537 hartree, R=36.4208
  pivot values (hartree): 0.6781 2.8109 20.7360 1.2803 5.4798 0.8829 24.6954
  n; max error Cholesky, minimax, lower bound (1/hartree)
  1; 6.647e-02 6.310e-02 2.856e-02
  2; 1.226e-02 1.304e-02 3.491e-03
  3; 4.037e-03 2.230e-03 6.431e-04
  4; 7.514e-04 3.495e-04 6.111e-05
  5; 3.946e-05 5.325e-05 4.083e-06
  6; 2.491e-05 7.979e-06 1.210e-06
  7; 1.352e-06 1.181e-06 1.169e-07
  tolerance 1e-02/hartree: rank Cholesky 3, minimax 3, lower bound 2
  tolerance 1e-03/hartree: rank Cholesky 4, minimax 4, lower bound 3
  tolerance 1e-04/hartree: rank Cholesky 5, minimax 5, lower bound 4
  tolerance 1e-05/hartree: rank Cholesky 7, minimax 6, lower bound 5
Three-term minimax, frozen core, scaled variable y (dimensionless):
  alpha: 2.571286 0.757715 0.122218
  w: 2.938876 1.039841 0.324839  delta: 4.8157e-04
Log spacing 1.5: midpoint pivot product 5.55282e-03, formula 5.55286e-03
  trapezoid relative error 1.42530e-02, Gamma formula 1.42436e-02
Wide range R=1e+12: log error drop per vector 0.3238, pi^2/ln R 0.3572
finished without a failed check
```
